# Mean Intensity, Photon Statistics and the N! in Multiphoton Rates: a numerical check

```python
"""
Result under test: an N-photon rate follows the N-th order field correlation.
At equal mean intensity, slow chaotic light gives N! times the laser rate.
Eliminating the intermediate levels leaves a final-level equation driven by
the N-th power of the field. For Lorentzian light of half width b and a final
level of half width gamma, that equation gives a resonant enhancement over a
monochromatic laser of N! gamma/(gamma + N b); a phase-diffusing laser instead
gives gamma/(gamma + N^2 b).
These bandwidth formulas require negligible excitation of the intermediate
levels by the spectral tails. They do not describe the physical ladder below
under full Lorentzian light: the tails populate its first intermediate level
and, for N=3, dominate the rate even at b = 0.01 gamma.

Symbols: N photon order; n photon number; delta detuning of the final level;
x intensity divided by its mean; coupling = dipole times positive-frequency
field. The final population decays at 2*gamma. Intermediate levels are far
detuned, and the ladder uses the rotating-wave approximation.
"""
from math import factorial, prod, sqrt, pi, exp
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfcx
from scipy.stats import poisson


def ladder_hamiltonian(couplings, detunings, gamma):
    """Ladder with ground energy 0 and a resonant, decaying final level."""
    diagonal = np.array([0.0, *detunings, -1j * gamma], dtype=complex)
    off = np.array(couplings, dtype=complex)
    return np.diag(diagonal) + np.diag(off, 1) + np.diag(off, -1)


def ladder_rate(couplings, detunings, gamma):
    """Loss rate of the eigenstate that is mostly the ground level."""
    _, vectors = np.linalg.eig(ladder_hamiltonian(couplings, detunings, gamma))
    state = vectors[:, np.argmax(abs(vectors[0]))]
    return 2 * gamma * abs(state[-1])**2 / np.vdot(state, state).real


def relative_rate(order, b, delta, chaotic):
    """Derived rate over resonant monochromatic-laser rate, gamma = 1."""
    width = 1 + (order if chaotic else order**2) * b
    weight = factorial(order) if chaotic else 1
    return weight * width / (width**2 + delta**2)


# Photon statistics: diagonalise the ladder for every photon number.
mean_n = 5
photon_numbers = np.arange(301)
thermal = (mean_n / (mean_n + 1.0))**photon_numbers / (mean_n + 1)
coherent = poisson.pmf(photon_numbers, mean_n)
unit_coupling = 0.2
all_detunings = [100.0, -150.0, 120.0]
print(f"Mean photon number for the statistics test: {mean_n}")
print("Rates from diagonalisation / (lowest-order rate with n -> mean):")
for order in (2, 3, 4):
    detunings = all_detunings[:order - 1]
    rates = np.zeros(len(photon_numbers))
    for n in photon_numbers[order:]:
        couplings = [unit_coupling * sqrt(n - k) for k in range(order)]
        rates[n] = ladder_rate(couplings, detunings, 1.0)
    matrix_element = unit_coupling**order / prod(detunings)
    scale = 2 * matrix_element**2 * mean_n**order
    laser_ratio = coherent @ rates / scale
    thermal_ratio = thermal @ rates / scale
    number_ratio = rates[mean_n] / scale
    number_expected = (factorial(mean_n) / factorial(mean_n - order)
                       / mean_n**order)
    assert abs(laser_ratio - 1) < 5e-3
    assert abs(thermal_ratio / factorial(order) - 1) < 5e-3
    assert abs(number_ratio / number_expected - 1) < 5e-3
    print(f"  N={order}: coherent {laser_ratio:.3f}, thermal "
          f"{thermal_ratio:.3f}, number state {number_ratio:.3f}")

# Finite bandwidth: drive the final amplitude with stochastic fields.
rng = np.random.default_rng(20)
trajectories, step, burn_steps, measured_steps = 8000, 0.02, 400, 1200
b_test = 1.0
cases = [(2, 0.0, True), (2, 2.0, True), (3, 0.0, True),
         (2, 0.0, False), (3, 0.0, False)]


def complex_noise():
    return (rng.standard_normal(trajectories)
            + 1j * rng.standard_normal(trajectories)) / sqrt(2)


field = complex_noise()
phase = rng.uniform(0, 2 * pi, trajectories)
memory = exp(-b_test * step)
noise_size = sqrt(1 - memory**2)


def drives():
    laser = np.exp(1j * phase)
    chaotic_2, laser_2 = field * field, laser * laser
    return [chaotic_2, chaotic_2, chaotic_2 * field,
            laser_2, laser_2 * laser]


old_drives = drives()
amplitudes = [np.zeros(trajectories, complex) for _ in cases]
sums = [np.zeros(trajectories) for _ in cases]
propagators = [np.exp(-(1 + 1j * delta) * step) for _, delta, _ in cases]
for index in range(burn_steps + measured_steps):
    field = memory * field + noise_size * complex_noise()
    phase = phase + sqrt(2 * b_test * step) * rng.standard_normal(trajectories)
    new_drives = drives()
    for j, propagator in enumerate(propagators):
        amplitudes[j] = (propagator * amplitudes[j] - 0.5j * step
                         * (propagator * old_drives[j] + new_drives[j]))
        if index >= burn_steps:
            sums[j] += amplitudes[j].real**2 + amplitudes[j].imag**2
    old_drives = new_drives
print(f"Stochastic test, b/gamma = {b_test:.1f}; rates / resonant "
      "monochromatic-laser rate:")
for (order, delta, chaotic), total in zip(cases, sums):
    samples = total / measured_steps
    simulated = samples.mean()
    error = samples.std(ddof=1) / sqrt(trajectories)
    derived = relative_rate(order, b_test, delta, chaotic)
    # Allow sampling error plus the small finite-time-step error.
    assert error / derived < 0.04
    assert abs(simulated - derived) < 4 * error + 0.005 * derived
    source = "chaotic" if chaotic else "phase-diffusing"
    print(f"  N={order}, delta/gamma={delta:.0f}, {source}: simulated "
          f"{simulated:.4f} +/- {error:.4f}, derived {derived:.4f}")

# The detuning-integrated chaotic rate retains the factor N!.
for order in (2, 3):
    for b in (0.1, 1.0):
        area = quad(lambda d: relative_rate(order, b, d, True),
                    -np.inf, np.inf)[0]
        assert abs(area / pi - factorial(order)) < 1e-6
    print(f"N={order}: chaotic line area / monochromatic-laser line area "
          f"= {area / pi:.3f}")

# Physical model: equal dipoles e*a0 and equal intermediate detunings.
intensity_cm = 1e9                 # W/cm^2
detuning_ev = 1.0
gamma_ev = 1e-3
hbar_ev = const.hbar / const.e
bohr = const.physical_constants["Bohr radius"][0]
peak_field = sqrt(2 * intensity_cm * 1e4 / (const.epsilon_0 * const.c))
coupling_ev = bohr * peak_field / 2
print(f"Mean intensity: {intensity_cm:.1e} W/cm^2")
print("Each transition dipole: 1 e*a0")
print(f"Intermediate detuning: {detuning_ev:.3f} eV")
print(f"Final half width: {gamma_ev:.3e} eV")
print(f"Laser peak electric field: {peak_field:.4e} V/m")
print(f"Dipole coupling at mean intensity: {coupling_ev:.4e} eV")
print(f"Light-shift scale: {coupling_ev**2 / detuning_ev:.4e} eV")
nodes, weights = np.polynomial.legendre.leggauss(120)
x_nodes = 30 * (nodes + 1)
x_weights = 30 * weights * np.exp(-x_nodes)
laser_rates = {}
for order in (2, 3):
    detunings = [detuning_ev] * (order - 1)
    effective = coupling_ev**order / detuning_ev**(order - 1)
    laser_rate = 2 * effective**2 / gamma_ev / hbar_ev
    chaotic_rate = factorial(order) * laser_rate
    direct_laser = ladder_rate([coupling_ev] * order, detunings,
                               gamma_ev) / hbar_ev
    direct_chaotic = sum(
        weight * ladder_rate([coupling_ev * sqrt(x)] * order,
                             detunings, gamma_ev) / hbar_ev
        for x, weight in zip(x_nodes, x_weights))
    assert abs(direct_laser / laser_rate - 1) < 0.01
    assert abs(direct_chaotic / chaotic_rate - 1) < 0.01
    laser_rates[order] = laser_rate
    print(f"N={order}: effective coupling {effective:.4e} eV")
    print(f"  laser rate: formula {laser_rate:.4e}, "
          f"diagonalisation {direct_laser:.4e} s^-1")
    print(f"  slow chaotic rate: formula {chaotic_rate:.4e}, "
          f"diagonalisation {direct_chaotic:.4e} s^-1")
    matching_factor = factorial(order)**(1 / order)
    print(f"  matching laser intensity: {matching_factor:.4f} times the mean")

print("Final-level equation alone, Lorentzian light: resonant chaotic rate over monochromatic / same-spectrum laser:")
for b in (0.01, 0.1, 1.0, 10.0):
    entries = []
    for order in (2, 3):
        chaotic_value = relative_rate(order, b, 0, True)
        laser_value = relative_rate(order, b, 0, False)
        entries.append(f"N={order}: {chaotic_value:.4f} / "
                       f"{chaotic_value / laser_value:.4f}")
    print(f"  b/gamma={b:.2f}: " + "; ".join(entries))
for order in (2, 3):
    crossover = (factorial(order) - 1) / order
    assert abs(relative_rate(order, crossover, 0, True) - 1) < 1e-12
    print(f"N={order}, final-level equation, Lorentzian light: enhancement over monochromatic laser is one at "
          f"b/gamma={crossover:.4f}")


def lost_fraction(x, duration):
    """Norm lost from the two-photon ladder at fixed relative intensity x."""
    matrix = ladder_hamiltonian([coupling_ev * sqrt(x)] * 2,
                                [detuning_ev], gamma_ev)
    energies, vectors = np.linalg.eig(matrix)
    start = np.linalg.solve(vectors, np.array([1, 0, 0], complex))
    final = vectors @ (np.exp(-1j * energies * duration / hbar_ev) * start)
    return 1 - np.vdot(final, final).real


print("Two-photon loss with intensity frozen during each exposure:")
gamma_rate = gamma_ev / hbar_ev
for dose in (0.001, 1.0):
    duration = dose / laser_rates[2]
    # The final population grows as (1 - exp(-gamma*t))^2 after switch-on;
    # integrating this factor gives the effective exposure time.
    gamma_time = gamma_rate * duration
    effective_time = (duration - 2 * (1 - exp(-gamma_time)) / gamma_rate
                      + (1 - exp(-2 * gamma_time)) / (2 * gamma_rate))
    effective_dose = laser_rates[2] * effective_time
    laser_yield = lost_fraction(1.0, duration)
    chaotic_yield = sum(weight * lost_fraction(x, duration)
                        for x, weight in zip(x_nodes, x_weights))
    derived_laser = 1 - exp(-effective_dose)
    derived_chaotic = 1 - (sqrt(pi / effective_dose) / 2
                           * erfcx(1 / (2 * sqrt(effective_dose))))
    # Higher orders in the coupling limit the agreement.
    assert abs(laser_yield / derived_laser - 1) < 0.005
    assert abs(chaotic_yield / derived_chaotic - 1) < 0.005
    ratio = chaotic_yield / laser_yield
    print(f"  laser rate*time={dose:.3f}, time={duration:.4e} s, "
          f"gamma*time={gamma_time:.4g}")
    print(f"    effective time / time = {effective_time / duration:.5f}")
    print(f"    evolved: laser {laser_yield:.6f}, chaotic "
          f"{chaotic_yield:.6f}, ratio {ratio:.4f}")
    print(f"    derived: laser {derived_laser:.6f}, chaotic "
          f"{derived_chaotic:.6f}")
    if dose == 1.0:
        assert chaotic_yield < laser_yield
    else:
        assert abs(ratio - 2) < 0.02

print("verified")
```

Printed output:

```
Mean photon number for the statistics test: 5
Rates from diagonalisation / (lowest-order rate with n -> mean):
  N=2: coherent 1.000, thermal 2.000, number state 0.800
  N=3: coherent 1.000, thermal 5.997, number state 0.480
  N=4: coherent 1.000, thermal 23.984, number state 0.192
Stochastic test, b/gamma = 1.0; rates / resonant monochromatic-laser rate:
  N=2, delta/gamma=0, chaotic: simulated 0.6669 +/- 0.0046, derived 0.6667
  N=2, delta/gamma=2, chaotic: simulated 0.4622 +/- 0.0028, derived 0.4615
  N=3, delta/gamma=0, chaotic: simulated 1.5008 +/- 0.0174, derived 1.5000
  N=2, delta/gamma=0, phase-diffusing: simulated 0.1999 +/- 0.0004, derived 0.2000
  N=3, delta/gamma=0, phase-diffusing: simulated 0.1001 +/- 0.0002, derived 0.1000
N=2: chaotic line area / monochromatic-laser line area = 2.000
N=3: chaotic line area / monochromatic-laser line area = 6.000
Mean intensity: 1.0e+09 W/cm^2
Each transition dipole: 1 e*a0
Intermediate detuning: 1.000 eV
Final half width: 1.000e-03 eV
Laser peak electric field: 8.6802e+07 V/m
Dipole coupling at mean intensity: 2.2967e-03 eV
Light-shift scale: 5.2748e-06 eV
N=2: effective coupling 5.2748e-06 eV
  laser rate: formula 8.4541e+07, diagonalisation 8.4543e+07 s^-1
  slow chaotic rate: formula 1.6908e+08, diagonalisation 1.6913e+08 s^-1
  matching laser intensity: 1.4142 times the mean
N=3: effective coupling 1.2114e-08 eV
  laser rate: formula 4.4594e+02, diagonalisation 4.4593e+02 s^-1
  slow chaotic rate: formula 2.6756e+03, diagonalisation 2.6754e+03 s^-1
  matching laser intensity: 1.8171 times the mean
Final-level equation alone, Lorentzian light: resonant chaotic rate over monochromatic / same-spectrum laser:
  b/gamma=0.01: N=2: 1.9608 / 2.0392; N=3: 5.8252 / 6.3495
  b/gamma=0.10: N=2: 1.6667 / 2.3333; N=3: 4.6154 / 8.7692
  b/gamma=1.00: N=2: 0.6667 / 3.3333; N=3: 1.5000 / 15.0000
  b/gamma=10.00: N=2: 0.0952 / 3.9048; N=3: 0.1935 / 17.6129
N=2, final-level equation, Lorentzian light: enhancement over monochromatic laser is one at b/gamma=0.5000
N=3, final-level equation, Lorentzian light: enhancement over monochromatic laser is one at b/gamma=1.6667
Two-photon loss with intensity frozen during each exposure:
  laser rate*time=0.001, time=1.1829e-11 s, gamma*time=17.97
    effective time / time = 0.91653
    evolved: laser 0.000916, chaotic 0.001823, ratio 1.9905
    derived: laser 0.000916, chaotic 0.001823
  laser rate*time=1.000, time=1.1829e-08 s, gamma*time=1.797e+04
    effective time / time = 0.99992
    evolved: laser 0.632092, chaotic 0.454345, ratio 0.7188
    derived: laser 0.632090, chaotic 0.454345
verified
```
